# Why basal-plane dislocations turn into threading edges in off-axis silicon carbide

Q: I grow 4H-SiC films on substrates cut 4° off axis. Many dislocations enter the film lying in the basal plane and leave it as threading edges. Why can't they simply end at the interface, and what exactly changes when they turn?

A: A dislocation line cannot end inside a crystal, so one that reaches the growing surface must continue through the new material. Its Burgers vector $\mathbf b$ is conserved along the line; what can change is the line direction.

Take $x$ along the off-cut direction [11-20], $z$ along the $c$ axis, and the surface normal $\mathbf n=(\sin\theta,0,\cos\theta)$ with $\theta=4^\circ$. Let $\mathbf b$ lie along $x$. A basal-plane dislocation (BPD) running along $x$ is parallel to $\mathbf b$, so it is a screw. If it turns to run along $c$, it is perpendicular to $\mathbf b$ and has become a threading edge dislocation (TED).

Q: How much longer is the basal route?

A: A straight line with unit direction $\mathbf t$ gains height $\mathbf t\cdot\mathbf n$ per unit length, so it crosses a film of thickness $h$ in a length $h/(\mathbf t\cdot\mathbf n)$. A basal line at azimuth $\varphi$ from $x$ has $\mathbf t=(\cos\varphi,\sin\varphi,0)$ and $\mathbf t\cdot\mathbf n=\sin\theta\cos\varphi$. Its shortest path is at $\varphi=0$. For the TED, $\mathbf t\cdot\mathbf n=\cos\theta$. Hence

$$\ell_B=\frac{h}{\sin\theta},\qquad \ell_T=\frac{h}{\cos\theta},\qquad \frac{\ell_B}{\ell_T}=\frac1{\tan\theta}=14.3 .$$

For $h=10$ µm the paths are 143 µm and 10.02 µm.

Q: So the basal line costs fourteen times the energy?

A: Not quite, because a screw and an edge cost different amounts per unit length. I use linear elasticity with hexagonal stiffnesses $c_{ij}$ and $c_{66}=(c_{11}-c_{12})/2$.

For the basal screw, the displacement is $u_x(y,z)$, with stresses $\sigma_{xy}=c_{66}\partial_yu_x$ and $\sigma_{xz}=c_{44}\partial_zu_x$. Equilibrium requires

$$c_{66}\,\partial_y^2u_x+c_{44}\,\partial_z^2u_x=0 .$$

With $\zeta=z\sqrt{c_{66}/c_{44}}$ this is Laplace's equation in $(y,\zeta)$. The solution that jumps by $b$ around the line is $u_x=(b/2\pi)\,\mathrm{atan2}(\zeta,y)$. On the plane $z=0$, $y>0$,

$$\sigma_{xz}=c_{44}\frac{b}{2\pi y}\sqrt{\frac{c_{66}}{c_{44}}}=\frac{K_sb}{2\pi y},\qquad K_s=\sqrt{c_{44}c_{66}} .$$

Now create the dislocation by slipping the two sides of this half-plane by $b$. The stress grows linearly with the slip, so the work carries a factor $1/2$:

$$\varepsilon=\frac12\int_{r_0}^{R}\frac{K_sb}{2\pi y}\,b\,dy=\frac{K_sb^2}{4\pi}\ln\frac R{r_0}.$$

Here $r_0$ excludes the core and $R$ is the outer reach of the field. The work done on the inner and outer circles cancels: stress times circumference and the angular part of the displacement are both independent of radius.

Q: And the threading edge?

A: Hexagonal elasticity is isotropic in the plane normal to $c$, with shear modulus $c_{66}$ and plane-strain Poisson ratio $\nu=c_{12}/(c_{11}+c_{12})$. With $r^2=x^2+y^2$, try

$$u_x=\frac b{2\pi}\left[\mathrm{atan2}(y,x)+\frac{xy}{2(1-\nu)r^2}\right],$$

$$u_y=-\frac b{8\pi(1-\nu)}\left[(1-2\nu)\ln r^2+\frac{x^2-y^2}{r^2}\right].$$

The first term supplies the jump $b$. Differentiation gives the dilatation

$$e=\partial_xu_x+\partial_yu_y=-\frac b{2\pi}\frac{1-2\nu}{1-\nu}\frac y{r^2}.$$

Equilibrium requires $\nabla^2\mathbf u=-\nabla e/(1-2\nu)$, that is, $\nabla^2\mathbf u=\frac{b}{2\pi(1-\nu)}\nabla(y/r^2)$. Both components agree: $\nabla^2(xy/r^2)=-4xy/r^4$ and $\nabla^2[(x^2-y^2)/r^2]=-4(x^2-y^2)/r^4$, while the angle and the logarithm are harmonic.

On $y=0$, $x>0$, the shear stress is

$$\sigma_{xy}=c_{66}(\partial_yu_x+\partial_xu_y)=\frac{c_{66}b}{2\pi x}\left[1+\frac1{2(1-\nu)}-\frac{1-2\nu}{2(1-\nu)}\right]=\frac{c_{66}}{1-\nu}\frac b{2\pi x}.$$

The slip argument therefore applies again. The extra logarithm in $u_y$ adds no boundary work, because the net force on a circle is zero. The edge coefficient is

$$K_e=\frac{c_{66}}{1-\nu}=\frac{c_{66}(c_{11}+c_{12})}{c_{11}}.$$

Q: What energy ratio follows?

A: Use the same $R$ and $r_0$ for both lines. The logarithm cancels, leaving

$$\frac{W_B}{W_T}=\frac{K_s\,\ell_B}{K_e\,\ell_T}=\frac{K_s}{K_e}\frac1{\tan\theta}.$$

With rough, rounded constants $c_{11},c_{12},c_{44}=500,110,160$ GPa, we have $c_{66}=195$ GPa. Then $K_s=\sqrt{160\times195}=176.6$ GPa and $K_e=195\times610/500=237.9$ GPa. The ratio is $0.742\times14.3=10.6$. The screw is about a quarter cheaper per unit length, which recovers only a small part of its fourteenfold disadvantage in length.

For absolute energies I take $b=r_0=0.308$ nm and $R=h=10$ µm, so $\ln(R/r_0)=10.39$. The line energies are 86.5 eV/nm for the BPD and 116.4 eV/nm for the TED. Multiplying by the path lengths gives 12.4 MeV and 1.17 MeV.

Q: My BPDs don't all have $\mathbf b$ along the off-cut. Could another one find a cheaper basal route?

A: Not in this model. For a basal line at angle $\beta$ to $\mathbf b$, reflection in the plane normal to the line leaves the elastic constants unchanged, so the screw and edge fields do not mix in the energy:

$$K(\beta)=K_s\cos^2\beta+K_{be}\sin^2\beta .$$

The basal-edge coefficient $K_{be}$ comes from the general result for a straight line in an anisotropic medium,

$$K=\left\langle\hat{\mathbf b}\cdot\left[(mm)-(mn)(nn)^{-1}(nm)\right]\hat{\mathbf b}\right\rangle,\qquad (pq)_{jk}=p_iC_{ijkl}q_l .$$

Here $\mathbf m$ and $\mathbf n$ are, for this formula, perpendicular unit vectors normal to the line, and the average is over their rotation about it. I quote this formula rather than derive it; evaluated numerically, it reproduces $K_s$ and $K_e$ above. With $c_{13}=50$ and $c_{33}=550$ GPa it gives $K_{be}=225.6$ GPa.

Since $K_{be}>K_s$, every basal line has $K\ge K_s$ and length at least $h/\sin\theta$. The TED coefficient is the same for all three basal Burgers vectors. Thus

$$\frac{W_B}{W_T}\ge\frac{K_s}{K_e\tan\theta}.$$

For $\mathbf b$ at 60° to the off-cut, the least ratio is 12.5, with the line about 14° from the off-cut direction. It leaves the shortest path in order to gain screw character.

Q: The dislocation cannot know how thick my film will be. Where does this comparison act?

A: At its surface end. Suppose the line stays basal up to a height $\eta$ above the interface, measured along the surface normal, and then turns along $c$. With the logarithm held fixed,

$$W(\eta)=w_B\eta+w_T(h-\eta),\qquad w_B=\frac{\varepsilon_B}{\sin\theta},\quad w_T=\frac{\varepsilon_T}{\cos\theta}.$$

Therefore $dW/d\eta=w_B-w_T=1123$ eV per nanometre of height, and an early turn saves most. Equivalently, with the same fixed logarithm, each new layer $\delta h$ adds $w_B\delta h$ or $w_T\delta h$, so the line need not "know" the final thickness. The BPD already buried in the substrate need not disappear.

The value 1123 eV/nm uses the 10 µm logarithm. A thinner film has a smaller saving per nanometre, but the ratio is unchanged in this formula, which treats the BPD as unsplit and ignores the free surface. Close to the surface, the field of the line is cut off at roughly twice its depth $d$. Using $\ln(2d/r_0)$ for both lines as a rough guide, the saving at $d=10$ nm is only about 450 eV/nm, still in favour of turning. Within a few core radii of the surface even this estimate fails.

The $c$ direction is also nearly the best choice among all straight lines for $\mathbf b$ along $x$. On a 2° grid of polar angles, the lowest energy per height lies about 6° from $c$, and the $c$-axis line is 0.4% above it.

Q: Would a different off-cut change the preference?

A: For small $\theta$ the ratio grows as $K_s/(K_e\theta)$. It is 21 at 2° and 5.3 at 8°. At $\theta=0$ a basal line never crosses the film, so the comparison loses its meaning. The screw and the TED would cost the same at $\tan\theta=K_s/K_e$, or about 37°. This is a statement about driving force with the elastic constants held fixed; the best growth off-cut also depends on step flow and polytype control.

Q: If the preference is so strong, why do some BPDs survive?

A: Because a BPD is split into two partial dislocations joined by a stacking fault. They must meet before the line can leave its plane. For the screw, the partial Burgers vectors are $(b/2,\pm b/2\sqrt3,0)$. Their screw parts repel and their edge parts attract, giving a repulsive force per length $A/y$ at separation $y$:

$$A=\frac{b^2}{2\pi}\left(\frac{K_s}{4}-\frac{K_{be}}{12}\right)=2.39\ \text{eV/nm}.$$

A fault energy $\gamma=15$ mJ/m² $=0.0936$ eV/nm² pulls them together. Balance gives the width $w=A/\gamma=25.5$ nm. Relative to this state, the energy per length is

$$V(y)=\gamma(y-w)-A\ln\frac yw .$$

To pinch one end, let $y(s)$ vary along the line. Each partial moves sideways by $y/2$, so for small slopes the two together gain $Ty'^2/4$ per length, where $T$ is the tension of one partial. This leaves out a term linear in $y'$, which arises because each partial lies at 30° to its Burgers vector. That term has opposite signs at the two ends of a closed point, so it cancels from their sum; the cost below is the average per end. Completing the square,

$$\int\left(\frac T4y'^2+V\right)ds=\int\left(\frac{\sqrt T}2|y'|-\sqrt V\right)^2ds+\int\sqrt{TV}\,|y'|\,ds .$$

The first term on the right can be made zero, so the least cost is

$$E_c=\int_{r_0}^{w}\sqrt{TV(y)}\,dy .$$

For a rough scale I take $T=K_s(b^2/3)\ln(w/r_0)/4\pi=12.3$ eV/nm, using the squared Burgers vector $b^2/3$ of each partial and the screw coefficient. The result is $E_c\approx72$ eV per end, about 440 times $kT$ at 1900 K. Including the change of line energy with angle would raise $T$ by about a third and $E_c$ to about 84 eV. The slope near the pinched end is not small, so this is a rough estimate. A point closed deep in the crystal has two ends and costs about twice as much, far too much for thermal motion alone. Where the line meets the surface, only one end may be needed. The omitted linear term, which a line-tension estimate puts at a similar size to $E_c$, can then raise the cost or remove much of it.

The cost is tiny beside the MeV saved across the film, so it limits the rate without reversing the preference. My conjecture is that the free surface and its growth steps lower the barrier where the line emerges; I have not calculated that effect. Line energy alone therefore cannot predict a conversion yield.

Q: How well does this describe a real wafer?

A: A 10 µm film, a 4° off-cut and growth near 1900 K are in the usual range for power devices, where most BPDs do convert. The stiffnesses and fault energy are rough typical values, not values fitted at growth temperature; a common softening of all stiffnesses would cancel in the ratio.

Real BPDs are split, which lowers their energy by 8.2 eV/nm and the ratio from 10.6 to 9.6. The free surface also cuts off the field of a shallow screw at roughly twice its depth. Averaging $\ln(2d/r_0)$ over depth $d$ gives 10.08 instead of 10.39, so this effect by itself lowers the ratio by only 2–3%. An unknown TED core energy would have to add about 1120 eV/nm, nearly ten times the TED's elastic line energy, to cancel the preference.

Q: Could stress in the film cancel it?

A: For the finished film, a suitable shear could make the two complete paths equal in energy. The two paths and the surface enclose a right-angled triangle of area $\ell_B\ell_T/2$ in the prismatic plane normal to $y$. A shear stress $\tau$ on that plane along $\mathbf b$ does work $\tau b\ell_B\ell_T/2$. Setting this equal to $W_B-W_T$ gives $\tau=8.1$ MPa for the 10 µm film. The work grows as $h^2$ but the energy saving grows only as $h$, apart from the logarithm, so thicker films need less stress.

This is not the stress that would stop a line from turning at the growing surface. Just after the turn little film lies above it, and the same balance then needs much more: about 60 MPa when that film is 1 µm thick, and more when it is thinner.

For $\mathbf b$ along $x$, uniform biaxial film stress $S$ does not supply this shear. Its tensor is $S(\delta_{ij}-n_in_j)$, and $n_y=0$ makes $\sigma_{xy}=0$. It does put a shear of magnitude $S\sin\theta\cos\theta$ on the basal plane, 0.70 MPa for $S=10$ MPa, which pushes a surviving BPD sideways. This shear is small, but it acts on the whole 143 µm line. At 10 MPa the total glide force is about 190 eV/nm, against about 110 eV/nm for an edge segment trailed along the interface, so above about 6 MPa in a 10 µm film the BPD can lower its energy by gliding sideways. A straight basal line that swings away from $x$ also gains work. For unsplit lines with the same logarithm, the best one at 10 MPa lies about 54° from $x$ and the saving from turning falls from 11 to about 5 MeV; it vanishes between 11 and 12 MPa. For $\mathbf b$ at 60° to the off-cut, $\mathbf b$ has a component normal to the triangle even when the line runs along the off-cut, and the biaxial stress does work on it directly. At 10 MPa in the full 10 µm film, this work is comparable with the energy saved by turning, and it can have either sign. Uneven heating can produce other stress components, including the prismatic shear. Its effect depends on how much film lies above the turn; 8 MPa is the scale only for the full 10 µm.

## Computed results

```
elastic constants c11 c12 c13 c33 c44: 500 110 50 550 160 GPa
c66: 195 GPa
Burgers vector = core cutoff r0: 0.308 nm
film thickness: 10 um; off-cut: 4 deg
K_s basal screw: 176.6 GPa
K_e threading edge: 237.9 GPa
K_be basal edge: 225.6 GPa
K_s/K_e: 0.742
BPD path: 143.4 um; TED path: 10.024 um
path ratio 1/tan(theta): 14.30
ln(h/r0): 10.39
line energy BPD screw: 86.5 eV/nm
line energy TED: 116.4 eV/nm
total BPD: 12.39 MeV; total TED: 1.17 MeV
energy ratio BPD/TED: 10.62
saving per nm of film height: 1123 eV/nm
energy ratio at 2 deg off-cut: 21.26
energy ratio at 4 deg off-cut: 10.62
energy ratio at 8 deg off-cut: 5.28
off-cut for equal energies: 36.6 deg
b at 60 deg to off-cut: least ratio 12.51
  reached at line azimuth 14 deg from off-cut
lowest-energy direction, angle from c (2 deg grid): 6 deg
c-axis line above that minimum by: 0.4 %
stacking-fault energy: 15 mJ/m2 = 0.0936 eV/nm2
partial repulsion constant A: 2.39 eV/nm
ribbon width: 25.5 nm
energy gained by splitting: 8.19 eV/nm
energy ratio with split BPD: 9.61
partial line tension: 12.3 eV/nm
closing barrier, integral: 72.2 eV
closing barrier, direct minimisation: 72.2 eV
kT at 1900 K: 0.164 eV; barrier/kT: 441
mean BPD logarithm with free surface: 10.08
energy ratio with that logarithm: 10.30
extra TED core energy to cancel preference: 1120 eV/nm
prismatic shear to cancel preference: 8.1 MPa
10 MPa biaxial film stress, prismatic shear: 0.00 MPa
10 MPa biaxial film stress, basal shear: 0.70 MPa
```
